# Barrier lowering at a grain boundary with fixed interface charge: a program that tests the result

```python
"""Symmetric double Schottky barrier with fixed interface charge.

Result under test: phi_F = phi0*(1 - V/(4*phi0))**2 for 0 <= V <= 4*phi0,
with phi0 = e*Ns**2/(8*eps*Nd).
phi_F: barrier seen from the forward (negatively biased) grain, in volts
V: voltage across the boundary; Nd: donor density; Ns: interface electrons
per area; eps: permittivity; w0: zero-bias depletion width on each side.
Internal units: nm, V, eV. Mobile electrons add about vt = kT/e to phi_F
while phi_F is several times vt, and less near flat band.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# Rough typical parameters of a polycrystalline ZnO film; the model is
# one-dimensional and leaves out field that leaks from a thin film
temperature = 300.0
eps_r = 8.5
mass_ratio = 0.28
donors_cm3 = 5e17
sheet_cm2 = 3e12
grain_nm = 100.0
film_nm = 50.0
mobility = 50.0           # cm2/Vs inside a grain
gap_eV = 3.3
state_density_cm2 = 1e12  # partly filled interface states, per cm2 and eV
transit_speed = 1e7       # cm/s, rough speed on the reverse side

vt = sc.k * temperature / sc.e
mass = mass_ratio * sc.m_e
Nd = donors_cm3 * 1e-21
Ns = sheet_cm2 * 1e-14
D_states = state_density_cm2 * 1e-14
e_over_eps = sc.e / (sc.epsilon_0 * eps_r) * 1e9   # V nm
w0 = Ns / (2 * Nd)
phi0 = e_over_eps * Ns**2 / (8 * Nd)
debye = np.sqrt(vt / (e_over_eps * Nd))
v_th = np.sqrt(sc.k * temperature / (2 * np.pi * mass)) * 100  # cm/s
J_scale = sc.e * donors_cm3 * v_th                           # A/cm2


def barrier_law(V):
    return phi0 * (1 - V / (4 * phi0))**2


# Test 1: depletion model by integrating the charge and searching for the root
def depletion_drop(width):
    return quad(lambda s: e_over_eps * Nd * s, 0, width)[0]


def voltage_held(w_forward):
    return depletion_drop(Ns / Nd - w_forward) - depletion_drop(w_forward)


for fraction in (0.0, 0.1, 0.4, 0.8, 0.99):
    V = fraction * 4 * phi0
    w_forward = brentq(lambda w: voltage_held(w) - V, 0, 0.51 * Ns / Nd)
    assert abs(depletion_drop(w_forward) - barrier_law(V)) < 1e-8
# Above 4*phi0 no division of the depletion charge holds the voltage
held = [voltage_held(w) for w in np.linspace(0, Ns / Nd, 201)]
assert max(held) < 1.01 * 4 * phi0
assert abs(max(held) - 4 * phi0) < 1e-8


# Nonlinear Poisson equation with mobile electrons, by finite differences
half_nodes, step = 1500, 0.1
node = np.arange(-half_nodes, half_nodes + 1)
left_part = np.where(node < 0, 1.0, np.where(node == 0, 0.5, 0.0))


def solve_poisson(V, sheet=Ns):
    """Return forward barrier (V) and field just right of the boundary (V/nm)."""
    psi = V * (1 - left_part)
    fixed = -e_over_eps * Nd * np.ones(node.size)
    fixed[half_nodes] += e_over_eps * sheet / step
    for _ in range(300):
        n = Nd * (left_part * np.exp(psi / vt)
                  + (1 - left_part) * np.exp((psi - V) / vt))
        curvature = (psi[2:] - 2 * psi[1:-1] + psi[:-2]) / step**2
        residual = -curvature + e_over_eps * n[1:-1] + fixed[1:-1]
        bands = np.full((3, node.size - 2), -1 / step**2)
        bands[1] = 2 / step**2 + e_over_eps * n[1:-1] / vt
        change = solve_banded((1, 1), bands, -residual)
        psi[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    field = (psi[half_nodes + 1] - psi[half_nodes]) / step
    return -psi[half_nodes], field


def root_charge(phi):
    return np.sqrt(max(phi - vt * (1 - np.exp(-phi / vt)), 0.0))


def interface_shift(phi, V, phi_zero):
    """Rise of the boundary Fermi level, equal exchange with both grains."""
    return phi_zero - phi + vt * np.log((1 + np.exp(-V / vt)) / 2)


def barrier_integral(V, density=0.0, phi_zero=0.0):
    """Barrier from the first integral; density = partly filled states."""
    def mismatch(phi):
        extra = density * interface_shift(phi, V, phi_zero) / Ns
        return (root_charge(phi) + root_charge(phi + V)
                - 2 * np.sqrt(phi0) * (1 + extra))
    return brentq(mismatch, 0, phi0 + 0.2)


# Test 2: thermal shift, first integral, flat band and capacitance
biases = [0.0, 0.1, 0.5, 1.0, 1.5]
poisson = {V: solve_poisson(V) for V in biases}
for V in biases:
    assert abs(poisson[V][0] - barrier_integral(V)) < 3e-4
    if V <= 1.0:
        assert abs(poisson[V][0] - barrier_law(V) - vt) < 1e-3
V_flat = 4 * phi0 + vt
assert abs(solve_poisson(V_flat)[0]) < 5e-4
for low, high in ((0.1, 0.5), (0.5, 1.0)):
    slope = (poisson[high][1] - poisson[low][1]) / (high - low)
    assert abs(slope * 2 * w0 - 1) < 5e-3
capacitance = sc.epsilon_0 * eps_r / (2 * w0 * 1e-9) * 100   # uF/cm2

# Test 3: emitted flux from the Maxwell distribution, then the current law
for phi in (0.1, 0.3):
    start = np.sqrt(2 * phi / vt)
    flux = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                start, start + 12)[0]
    flux *= np.sqrt(sc.k * temperature / mass) * 100
    assert abs(flux / (v_th * np.exp(-phi / vt)) - 1) < 1e-6


def current(V):
    """Thermionic current density from the Poisson barrier, A/cm2."""
    return J_scale * np.exp(-poisson[V][0] / vt) * (1 - np.exp(-V / vt))


for V in (0.1, 0.5, 1.0):
    closed = (2 * J_scale * np.exp(-phi0 / vt - 1) * np.sinh(V / (2 * vt))
              * np.exp(-V**2 / (16 * phi0 * vt)))
    assert abs(current(V) / closed - 1) < 0.02

# Test 4: bias keeps full states full; partly filled states raise the barrier
phi_zero = barrier_integral(0.0)
for V in np.linspace(0.02, 1.5, 40):
    assert interface_shift(barrier_integral(V), V, phi_zero) > 0
phi_recharged = barrier_integral(1.0, D_states, phi_zero)
extra_sheet = D_states * interface_shift(phi_recharged, 1.0, phi_zero)
assert abs(solve_poisson(1.0, Ns + extra_sheet)[0] - phi_recharged) < 3e-4
assert phi_recharged > poisson[1.0][0]

# Tunnelling and reflection: Schroedinger equation on a grid
hbar2_m = sc.hbar**2 / mass / sc.e * 1e18   # eV nm2


def transmission(U, E, h):
    k_right = np.arccos(1 - h**2 * (E - U[-1]) / hbar2_m)
    k_left = np.arccos(1 - h**2 * (E - U[0]) / hbar2_m)
    after, here = np.exp(1j * k_right), np.ones(E.size, complex)
    for u in U[-2:0:-1]:
        after, here = here, (2 + 2 * h**2 * (u - E) / hbar2_m) * here - after
    z = np.exp(1j * k_left)
    incident = (after - here / z) / (z - 1 / z)
    return np.sin(k_right) / (np.sin(k_left) * np.abs(incident)**2)


# Test 5: the solver against the known transmission of a sech-squared barrier
top, length = 0.3, 2.0
grid = np.arange(-30, 30.05, 0.1)
energy = np.array([0.15, 0.25, 0.35])
k = np.sqrt(2 * energy / hbar2_m)
s = np.sinh(np.pi * k * length)**2
c = np.cosh(np.pi / 2 * np.sqrt(8 * top * length**2 / hbar2_m - 1))**2
numeric = transmission(top / np.cosh(grid / length)**2, energy, 0.1)
assert np.max(np.abs(numeric / (s / (s + c)) - 1)) < 0.03


def quantum_gain(V):
    """Current with tunnelling and reflection over the classical current."""
    phi = barrier_law(V)
    wf, wr = w0 * (1 - V / (4 * phi0)), w0 * (1 + V / (4 * phi0))
    x = np.arange(-wf - 3, wr + 3, 0.1)
    U = np.where(x < 0, phi * np.clip(1 + x / wf, 0, None)**2,
                 -V + (phi + V) * np.clip(1 - x / wr, 0, None)**2)
    E = np.linspace(1e-4, phi + 14 * vt, 1500)
    weight = np.exp(-(E - phi) / vt)
    return trapezoid(transmission(U, E, 0.1) * weight, E) / vt


def diffusion_speed(V):
    """Speed at which diffusion supplies the barrier top, cm/s."""
    phi, wf = barrier_law(V), w0 * (1 - V / (4 * phi0))
    integral = quad(lambda x: np.exp(-phi * (1 - (1 - x / wf)**2) / vt),
                    0, wf)[0]
    return mobility * vt / (integral * 1e-7)


# Test 6: spread of potential from random interface charges, by sampling;
# charges beyond w0 are left out, and screening by neutral grains is omitted
spacing = Ns**-0.5
spread = (e_over_eps / (4 * np.pi)
          * np.sqrt(np.pi * Ns * np.log(1 + (w0 / spacing)**2)))
rng = np.random.default_rng(7)
samples = []
for count in rng.poisson(Ns * np.pi * w0**2, 6000):
    r2 = w0**2 * rng.random(count)
    samples.append(np.sum(1 / np.sqrt(r2 + spacing**2)))
sampled = e_over_eps / (4 * np.pi) * np.std(samples)
assert abs(sampled / spread - 1) < 0.06

Nc = 2 * (mass * sc.k * temperature / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
fermi_depth = vt * np.log(Nc / donors_cm3)
conductivity = sc.e * donors_cm3 * mobility
neutral_cm = (grain_nm - 2 * w0) * 1e-7
assert neutral_cm > 0

print(f"Inputs: Nd = {donors_cm3:.1e} cm^-3, Ns = {sheet_cm2:.1e} cm^-2")
print(f"Inputs: eps_r = {eps_r}, mass = {mass_ratio} m_e, T = {temperature} K")
print(f"Inputs: grain {grain_nm} nm, film {film_nm} nm, mu {mobility} cm2/Vs")
print(f"kT/e = {vt:.5f} V; Debye length = {debye:.2f} nm")
print(f"Zero-bias width each side w0 = {w0:.2f} nm; sum = {2*w0:.2f} nm")
print(f"Barrier phi0 = {phi0:.4f} V; limit 4 phi0 = {4*phi0:.4f} V")
print(f"Flat band with mobile electrons, charge in transit omitted = {V_flat:.4f} V")
print(f"Fixed-charge capacitance = {capacitance:.4f} uF/cm2")
print(f"Emission speed v_th = {v_th:.3e} cm/s; e Nd v_th = {J_scale:.3e} A/cm2")
print("Widths forward/reverse (nm), barriers: law, law+kT/e, Poisson (V)")
for V in biases:
    wf, wr = w0 * (1 - V / (4 * phi0)), w0 * (1 + V / (4 * phi0))
    print(f"V={V:.1f} V: {wf:.2f} / {wr:.2f} nm; {barrier_law(V):.4f}, "
          f"{barrier_law(V)+vt:.4f}, {poisson[V][0]:.4f} V")
print("Thermionic J, drop in neutral grain, areal heating of the film")
for V in biases[1:]:
    J = current(V)
    drop = J * neutral_cm / conductivity
    heat = J * (V + drop) / (grain_nm * 1e-7) * film_nm * 1e-7
    print(f"V={V:.1f} V: J={J:.3e} A/cm2; drop={drop:.2e} V; {heat:.2e} W/cm2")
print("Current factor from tunnelling and reflection; equivalent lowering")
for V in (0.1, 0.5, 1.0):
    gain = quantum_gain(V)
    print(f"V={V:.1f} V: factor {gain:.3f}; lowering {1000*vt*np.log(gain):.1f} meV")
print("Rough current factor from diffusion-limited supply, backscattering omitted, 1/(1+v_th/v_d)")
for V in (0.1, 0.5, 1.0):
    print(f"V={V:.1f} V: factor {1/(1+v_th/diffusion_speed(V)):.3f}")
print(f"Partly filled states assumed: {state_density_cm2:.1e} cm^-2 eV^-1")
print(f"Barrier at 1.0 V with them = {phi_recharged:.4f} V; "
      f"added charge = {100*extra_sheet/Ns:.2f} % of Ns")
print(f"Mean spacing of interface charges = {spacing:.2f} nm")
print(f"Rough lateral spread, neutral-grain screening omitted = {spread:.3f} V")
print(f"Nc = {Nc:.2e} cm^-3; Nd/Nc = {donors_cm3/Nc:.3f}")
print(f"Fermi level below band edge: bulk {fermi_depth:.3f} eV, "
      f"boundary {fermi_depth+phi_zero:.3f} eV")
print(f"phi0 for eps_r 7.8 and 8.8: {phi0*eps_r/7.8:.3f}, {phi0*eps_r/8.8:.3f} V")
print(f"kT/e at 400 K = {sc.k*400/sc.e:.4f} V")
print(f"Peak field at 4 phi0 = {e_over_eps*Ns*10:.3f} MV/cm")
print(f"Largest energy gain at one boundary within the range of the law {4*phi0:.2f} eV; band gap about {gap_eV} eV")
transit = current(1.5) / (sc.e * transit_speed) / donors_cm3
print(f"Charge in transit at 1.5 V = {100*transit:.2f} % of Nd "
      f"(speed {transit_speed:.0e} cm/s)")
assert 4 * phi0 < gap_eV
print("finished without a failed check")
```

Output:

```
Inputs: Nd = 5.0e+17 cm^-3, Ns = 3.0e+12 cm^-2
Inputs: eps_r = 8.5, mass = 0.28 m_e, T = 300.0 K
Inputs: grain 100.0 nm, film 50.0 nm, mu 50.0 cm2/Vs
kT/e = 0.02585 V; Debye length = 4.93 nm
Zero-bias width each side w0 = 30.00 nm; sum = 60.00 nm
Barrier phi0 = 0.4790 V; limit 4 phi0 = 1.9160 V
Flat band with mobile electrons, charge in transit omitted = 1.9418 V
Fixed-charge capacitance = 0.1254 uF/cm2
Emission speed v_th = 5.084e+06 cm/s; e Nd v_th = 4.073e+05 A/cm2
Widths forward/reverse (nm), barriers: law, law+kT/e, Poisson (V)
V=0.0 V: 30.00 / 30.00 nm; 0.4790, 0.5048, 0.5048 V
V=0.1 V: 28.43 / 31.57 nm; 0.4303, 0.4561, 0.4561 V
V=0.5 V: 22.17 / 37.83 nm; 0.2616, 0.2875, 0.2875 V
V=1.0 V: 14.34 / 45.66 nm; 0.1095, 0.1353, 0.1352 V
V=1.5 V: 6.51 / 53.49 nm; 0.0226, 0.0484, 0.0443 V
Thermionic J, drop in neutral grain, areal heating of the film
V=0.1 V: J=8.666e-03 A/cm2; drop=8.65e-09 V; 4.33e-04 W/cm2
V=0.5 V: J=6.036e+00 A/cm2; drop=6.03e-06 V; 1.51e+00 W/cm2
V=1.0 V: J=2.179e+03 A/cm2; drop=2.18e-03 V; 1.09e+03 W/cm2
V=1.5 V: J=7.347e+04 A/cm2; drop=7.34e-02 V; 5.78e+04 W/cm2
Current factor from tunnelling and reflection; equivalent lowering
V=0.1 V: factor 3.020; lowering 28.6 meV
V=0.5 V: factor 2.787; lowering 26.5 meV
V=1.0 V: factor 2.159; lowering 19.9 meV
Rough current factor from diffusion-limited supply, backscattering omitted, 1/(1+v_th/v_d)
V=0.1 V: factor 0.742
V=0.5 V: factor 0.687
V=1.0 V: factor 0.557
Partly filled states assumed: 1.0e+12 cm^-2 eV^-1
Barrier at 1.0 V with them = 0.2074 V; added charge = 9.32 % of Ns
Mean spacing of interface charges = 5.77 nm
Rough lateral spread, neutral-grain screening omitted = 0.095 V
Nc = 3.72e+18 cm^-3; Nd/Nc = 0.134
Fermi level below band edge: bulk 0.052 eV, boundary 0.557 eV
phi0 for eps_r 7.8 and 8.8: 0.522, 0.463 V
kT/e at 400 K = 0.0345 V
Peak field at 4 phi0 = 0.639 MV/cm
Largest energy gain at one boundary within the range of the law 1.92 eV; band gap about 3.3 eV
Charge in transit at 1.5 V = 9.17 % of Nd (speed 1e+07 cm/s)
finished without a failed check
```
